# Removing white measurement noise from a measured edge roughness

A simulation of how a plasma etch transfers the edge of a resist line into the layer below needs a starting edge. If that edge is generated at random, its roughness must be chosen first. The microscope reports 2.5 nm, but part of this is error in locating the edge, and the plasma never meets that part. The decision is whether to generate edges with a variance of $6.25\ \mathrm{nm^2}$ or with something smaller.

## The estimate on the back of an envelope

All roughness values here are one-sigma values: root-mean-square deviations of a single edge from its mean line. The edge position is sampled every $\Delta=2$ nm, and the spectrum of the measured edge flattens at high frequency to a floor $S_n=4.5\ \mathrm{nm^3}$. Frequency $f$ is counted in cycles per nm, and the spectral density is two-sided, so that its integral over negative and positive frequencies is the variance.

Sampling at step $\Delta$ resolves frequencies from $-1/(2\Delta)$ to $1/(2\Delta)$, a band of width $1/\Delta=0.5\ \mathrm{nm^{-1}}$. White noise fills this band evenly, so its variance is height times width:

$$\sigma_n^2=\frac{S_n}{\Delta}=4.5\times0.5\ \mathrm{nm^2}=2.25\ \mathrm{nm^2}.$$

The noise is therefore 1.5 nm. Variances of independent contributions add, hence

$$\sigma=\sqrt{\sigma_m^2-\frac{S_n}{\Delta}}=\sqrt{6.25-2.25}\ \mathrm{nm}=2.0\ \mathrm{nm},$$

or 6.0 nm as a three-sigma value. The generated edges should have a variance of $4.0\ \mathrm{nm^2}$. Using the measured value would make it too large by $2.25/4.0$, or 56 % of the true variance.

## Why the variances subtract

Let $h_j$ be the true deviation of the edge at sample $j$, and $n_j$ the error made there, both with zero mean. The measured deviation is $y_j=h_j+n_j$. Squaring and averaging gives

$$\sigma_m^2=\langle h_j^2\rangle+\langle n_j^2\rangle+2\langle h_jn_j\rangle=\sigma^2+\sigma_n^2 .$$

The last step assumes that the error is uncorrelated with the true edge. An edge finder whose error depends on the local curvature of the edge can break this assumption, because a crest and a trough curve in opposite directions. The cross term must then be kept. An error proportional to the local slope gives no cross term if the edge is smooth enough to have a slope and is statistically uniform along its length: the average of $h\,h'$ is half the derivative of $\langle h^2\rangle$, which is constant. Such an error is not white, however. Its spectrum is proportional to that of the edge times $(2\pi f)^2$, so for a smooth edge it hardly shows in the floor, and subtracting the floor does not remove it.

The link between floor and variance follows from the definition of the periodogram of $N$ samples,

$$P(f)=\frac{\Delta}{N}\left|\sum_{j=1}^{N}y_j\,e^{-2\pi i fj\Delta}\right|^2 .$$

For noise alone, writing the squared modulus as a double sum and averaging gives

$$\langle P(f)\rangle=\frac{\Delta}{N}\sum_{j,l}\langle n_jn_l\rangle e^{-2\pi i f(j-l)\Delta}.$$

If errors at different samples are uncorrelated, $\langle n_jn_l\rangle=\sigma_n^2\delta_{jl}$. The $N$ diagonal terms each contribute $\sigma_n^2$, so

$$\langle P(f)\rangle=\sigma_n^2\Delta=S_n$$

at every frequency. The unit is $\mathrm{nm^2}\times\mathrm{nm}=\mathrm{nm^3}$, as quoted for the floor. Dividing by $\Delta$ returns $\sigma_n^2=S_n/\Delta$.

The convention matters by a factor of two. A one-sided density folds the negative frequencies onto the positive ones, which doubles its height and halves the band. White noise of 1.5 nm then has a floor of $9.0\ \mathrm{nm^3}$. In 3000 synthetic noise records of 1024 points the two floors came out as 4.512 and $9.025\ \mathrm{nm^3}$. Had the quoted $4.5\ \mathrm{nm^3}$ been one-sided, the noise variance would be $4.5/(2\Delta)=1.125\ \mathrm{nm^2}$, and the unbiased roughness $\sqrt{6.25-1.125}=2.26$ nm.

The data also exclude one reading. If 2.5 nm were a three-sigma value, the measured variance would be $(2.5/3)^2=0.69\ \mathrm{nm^2}$, less than the noise variance of $2.25\ \mathrm{nm^2}$. A sum of two variances cannot be smaller than one of them.

## How an error in the floor propagates

At fixed $\sigma_m$ and $\Delta$, differentiating $\sigma^2=\sigma_m^2-S_n/\Delta$ gives $2\sigma\,\delta\sigma=-\delta S_n/\Delta$, so

$$\delta\sigma=-\frac{\delta S_n}{2\sigma\Delta},\qquad
\frac{\delta\sigma}{\sigma}=-\frac{\sigma_n^2}{2\sigma^2}\,\frac{\delta S_n}{S_n}.$$

Here the ratio $\sigma_n^2/(2\sigma^2)$ is $2.25/(2\times4.0)=0.28$: a 10 % error in the floor moves the result by about 3 %. The full formula gives 1.94 nm if the true floor is 10 % higher than the value used, and 2.06 nm if it is 10 % lower.

For $\sigma_n\ll\sigma$ the correction and its error both vanish. In the opposite limit, $S_n/\Delta\to\sigma_m^2$, the difference goes to zero and the relative error grows without bound. A smooth edge seen through strong noise therefore needs a more precise variance and floor. These can come from a less noisy image or, if the noise really is white, from averaging over many more edges.

## The floor also contains true roughness

The estimate took the whole floor to be noise. A real edge has some roughness at high frequency too, and its size depends on a model. Take the covariance of the true edge to be $\sigma^2e^{-|x|/\xi}$, with correlation length $\xi=25$ nm. At a lag of $k$ samples it is $\sigma^2a^{|k|}$, with $a=e^{-\Delta/\xi}$.

For an edge much longer than $\xi$, the mean periodogram is $\Delta$ times the Fourier sum of these covariances. With $\theta=2\pi f\Delta$ and $z=ae^{-i\theta}$, the geometric series gives

$$\sum_{k=-\infty}^{\infty}a^{|k|}e^{-ik\theta}
=1+2\,\mathrm{Re}\frac{z}{1-z}
=\mathrm{Re}\frac{1+z}{1-z}
=\frac{1-a^2}{1-2a\cos\theta+a^2}.$$

Dividing numerator and denominator by $2a$ turns the combinations of $a$ and $1/a$ into hyperbolic functions:

$$S_h(f)=\sigma^2\Delta\,
\frac{\sinh(\Delta/\xi)}{\cosh(\Delta/\xi)-\cos(2\pi f\Delta)} .$$

This is the density of the sampled edge, so it includes the power that sampling folds back from frequencies above $1/(2\Delta)$.

Let $c$ be the mean of the fraction over the band in which the floor is read, here 0.20 to 0.25 cycles per nm. This gives $c=0.041$. For $\sigma=2$ nm the true edge contributes $c\sigma^2\Delta=0.33\ \mathrm{nm^3}$ to the plateau. If $S$ denotes the plateau reading, then $S/\Delta=\sigma_n^2+c\sigma^2$, and

$$\sigma_m^2-\frac{S}{\Delta}=\sigma^2+\sigma_n^2-\sigma_n^2-c\sigma^2=(1-c)\sigma^2 .$$

Plain subtraction removes too much. If the quoted $4.5\ \mathrm{nm^3}$ is such a reading, the corrected roughness is $\sqrt{4.0/(1-0.041)}=2.04$ nm.

When $\xi\gg\Delta$, the fraction at the band edge, where the cosine is $-1$, is $\tanh(\Delta/2\xi)\approx\Delta/(2\xi)$, which is small. When $\xi\ll\Delta$ the fraction tends to one at all frequencies. The true roughness is then white on the sampling grid, and its spectrum cannot be told from that of the noise. The method needs a correlation length well above the sampling step.

## The measured variance misses long waves

An edge is commonly levelled before its roughness is computed, by subtracting a fitted mean and tilt. This also removes part of the longest true waves. Let $Q$ be the projection matrix onto constant and linear functions of position, and $C$ the covariance matrix of the true edge. Since $Q^2=Q=Q^{T}$, the mean square of what remains is

$$\frac{1}{N}\left[\mathrm{tr}\,C-\mathrm{tr}(QC)\right]=\sigma^2(1-q),\qquad q=\frac{\mathrm{tr}(QC)}{N\sigma^2}.$$

For an edge length $L=N\Delta\gg\xi$, each of the two normalized functions in $Q$ varies little over a correlation length. Each then contributes approximately the sum of all covariances,

$$\sigma^2\sum_k a^{|k|}\approx\sigma^2\,\frac{2\xi}{\Delta}.$$

Together they give

$$q\approx\frac{2}{N}\,\frac{2\xi}{\Delta}=\frac{4\xi}{L}.$$

With $N=1024$ and $L=2048$ nm this is 0.049, while the full trace gives 0.048. Correcting for this loss alone gives $\sqrt{4.0/(1-0.048)}=2.05$ nm.

The noise also loses two of its $N$ degrees of freedom, a variance of $2\sigma_n^2/N=0.004\ \mathrm{nm^2}$. For an edge with no real tilt, levelling barely changes the high-frequency plateau, because the fitted line is small: in this model the plateau is $4.83\ \mathrm{nm^3}$ with or without it. A real tilt is different. The periodogram sees a straight line as a sawtooth with a jump at the ends, and a tilt of $1^\circ$ over this length would add $0.65\ \mathrm{nm^3}$ to the plateau, so the floor should be read after levelling. Combining the two biases,

$$\sigma_m^2-\frac{S}{\Delta}
=\sigma^2(1-q)+\sigma_n^2\left(1-\frac2N\right)-\sigma_n^2-c\sigma^2
=\sigma^2(1-q-c)-\frac{2\sigma_n^2}{N}.$$

The last term is negligible here, but must be kept when the noise is much stronger than the true roughness. Dropping it gives

$$\sigma\approx\sqrt{\frac{\sigma_m^2-S/\Delta}{1-q-c}}=2.10\ \mathrm{nm}.$$

This relation was tested on 3000 synthetic edges with a true roughness of 2 nm and noise of 1.5 nm. After levelling, plain subtraction gave a variance of $3.65\ \mathrm{nm^2}$, against $3.64\ \mathrm{nm^2}$ predicted and $4.0\ \mathrm{nm^2}$ put in. Division by $1-q-c$ recovered a roughness of 2.00 nm.

## Beam width and correlated errors

A beam of finite width averages the edge along its length. Let the averaging weight be Gaussian with standard deviation $s$. The variance of the averaged edge is the mean of the covariance over the separation $u$ of two points drawn independently from this weight. That separation is Gaussian with variance $2s^2$, so the variance is multiplied by

$$B=\frac{2}{\sqrt{4\pi s^2}}\int_0^\infty
\exp\left(-\frac{u^2}{4s^2}-\frac{u}{\xi}\right)du .$$

Completing the square, the exponent is $-(u/2s+s/\xi)^2+s^2/\xi^2$. With $t=u/2s+s/\xi$ and $du=2s\,dt$,

$$B=\frac{2}{\sqrt\pi}\,e^{s^2/\xi^2}\int_{s/\xi}^{\infty}e^{-t^2}dt
=e^{s^2/\xi^2}\,\mathrm{erfc}\left(\frac{s}{\xi}\right).$$

For $s=1$ nm this is 0.956. If 2.0 nm is the roughness of the averaged edge, the edge itself has $2.0/\sqrt{0.956}=2.05$ nm. This correction should not simply be multiplied by the one for true roughness in the floor. The averaging also multiplies the true spectrum by $e^{-(2\pi fs)^2}$, which is only 0.14 in the middle of the reading band, so little true roughness is left in the floor.

The assumption of white noise is more delicate. Suppose that smoothing mixes neighbouring errors with weights $w$, $1-2w$ and $w$, where $w=0.05$. Uncorrelated errors of unit variance then acquire the variance

$$(1-2w)^2+2w^2=0.815,$$

and their spectrum is multiplied by $(1-2w+2w\cos\theta)^2$. This factor is 1 at zero frequency but $(1-4w)^2=0.64$ at the band edge. The floor is read where the noise is weakest. If the whole floor is again taken to be noise, averaging the factor over the reading band gives a true noise variance of 1.25 times $S/\Delta$, and

$$\sigma=\sqrt{6.25-1.253\times2.25}\ \mathrm{nm}=1.85\ \mathrm{nm}.$$

The covariance of neighbouring errors is $2w(1-2w)=0.09$, so their correlation coefficient is only $0.09/0.815=0.11$. A weak correlation thus moves the result noticeably. This figure lets the filter act on the noise alone; a filter applied to the image would smooth the true edge as well.

## Statistical error

For Gaussian deviations, $\langle y_j^2y_l^2\rangle-\langle y_j^2\rangle\langle y_l^2\rangle=2R_{j-l}^2$, where $R_k$ is the total covariance at lag $k$. The variance of the mean square over $N$ points and $M$ independent edges is therefore, for long edges,

$$\mathrm{Var}(\sigma_m^2)\approx\frac{2}{NM}\sum_kR_k^2,$$

$$\sum_kR_k^2=\sigma_m^4+2\sigma^4\sum_{k=1}^{\infty}a^{2k}
=\sigma_m^4+\frac{2\sigma^4a^2}{1-a^2}.$$

The first term is the square of the zero-lag covariance, which includes the noise; the second comes from the true edge alone. Dividing the standard error of the variance by $2\sigma$ converts it to an error in roughness. For 50 edges it is 0.02 nm.

The floor is averaged over $N_b=102$ frequency bins per edge. For a long Gaussian record, each bin has a standard deviation equal to its mean, and different bins are nearly independent. The relative error of the floor is then $1/\sqrt{MN_b}$, which contributes 0.008 nm to the roughness. Measuring more edges reduces these errors but leaves the biases above untouched.

## Comparing the estimate with the corrections

| Change to the estimate | $\sigma$ (nm) |
|---|---:|
| None | 2.00 |
| True roughness in the floor | 2.04 |
| Mean and tilt removed | 2.05 |
| Both of these | 2.10 |
| Beam averaging | 2.05 |
| Weakly correlated noise | 1.85 |

For these model parameters the corrections have both signs and reach 5 % upward and 7 % downward. These are sizes of particular effects, not bounds. The upward corrections depend on the edge length and the correlation length. For an edge of 512 nm, true roughness in the floor and levelling together give about 2.27 nm with $\xi=25$ nm and 2.47 nm with $\xi=50$ nm. With $\xi=8$ nm the true roughness in the floor alone gives 2.14 nm. For the effects in the table, at the sizes given there and taken one at a time, the estimate of 2.0 nm holds to within one or two tenths. On a short edge with a long correlation length, levelling alone can exceed this. A stronger correlation of the noise moves it much further: with $w=0.10$, where neighbouring errors have a correlation coefficient of 0.24, the same calculation gives 1.52 nm. The noise correlation should therefore be checked before an uncertainty is quoted.

The parameters are meant to resemble a rough photoresist line seen in a scanning electron microscope before etching. A correlation length of a few tens of nm and a beam width of a few nm are plausible rough values. A three-sigma roughness of 6 nm is high for a well-optimized process, and noise of 1.5 nm belongs to a noisy image, such as one taken at low electron dose to limit damage to the resist. Real images can break the assumption of white noise, because image filtering couples the errors at neighbouring samples. In the example above, where the filter acts on the noise alone, the answer falls by 0.15 nm. A filter that also smooths the edge changes both the measured variance and the true edge's share of the floor, so it needs its own calculation.

The correction also changes the verdict on a smoothing treatment. Let subscripts $b$ and $a$ mean before and after it, with the same noise variance in both measurements. The noise cancels in the difference, $\sigma_{m,b}^2-\sigma_{m,a}^2=\sigma_b^2-\sigma_a^2$, but remains in the denominator of the apparent fractional reduction:

$$\frac{\sigma_{m,b}^2-\sigma_{m,a}^2}{\sigma_{m,b}^2}
=\frac{\sigma_b^2}{\sigma_{m,b}^2}\,
\frac{\sigma_b^2-\sigma_a^2}{\sigma_b^2}.$$

If the line considered here is the starting point, the first factor is $4.0/6.25=0.64$. The uncorrected data would then show only 64 % of the true fractional reduction in variance. The numerical output below lists most of the values to more digits.

## Table of computed values

```
MAIN ESTIMATE
measured roughness, one sigma: 2.500 nm
sampling step: 2.000 nm
two-sided noise floor: 4.500 nm^3
full two-sided band width: 0.500 1/nm
measured variance: 6.250 nm^2
noise variance: 2.250 nm^2
noise, one sigma: 1.500 nm
unbiased variance: 4.000 nm^2
unbiased roughness, one sigma: 2.000 nm
unbiased roughness, three sigma: 6.000 nm
OTHER READINGS
roughness if floor were one-sided: 2.264 nm
measured variance if 2.5 nm were three sigma: 0.694 nm^2
MODEL INPUTS
correlation length: 25.0 nm
points per edge: 1024; edges: 50; floor bins: 102
edge length: 2048 nm
floor band: 0.20 to 0.25 cycles/nm
beam standard deviation: 1.000 nm
noise filter side weight w: 0.050
NEGLECTED EFFECTS, ONE AT A TIME
tail fraction c: 0.0413
tail density in floor band, sigma 2 nm: 0.331 nm^3
roughness corrected for tail: 2.043 nm
detrending fraction q: 0.0477
long-edge limit 4 xi/L: 0.0488
roughness corrected for detrending: 2.049 nm
noise variance lost in detrending: 0.0044 nm^2
roughness corrected for tail and detrending: 2.095 nm
beam variance factor: 0.9564
roughness corrected for beam: 2.045 nm
correlated-noise variance ratio: 1.253
roughness with correlated noise: 1.852 nm
roughness if true floor is 10 % higher: 1.943 nm
roughness if true floor is 10 % lower: 2.055 nm
standard error from measured variance: 0.023 nm
standard error from floor reading: 0.008 nm
SIMULATION CHECK
synthetic edges: 3000
white-noise floor, two-sided: 4.512 nm^3
white-noise floor, one-sided: 9.025 nm^3
plain subtraction gives variance: 3.648 nm^2
predicted variance with both biases: 3.640 nm^2
recovered roughness after correction: 2.001 nm
```
